\section*{Why Weak Probes Find No Resistance in a Ballistic Wire}

\section*{Question}

A single-mode wire joins two large electron reservoirs. No electron is reflected in the wire or at its contacts, yet the resistance between the reservoirs is $h/(2e^2)$. Two voltage probes are attached to the wire so weakly that they hardly disturb it. What voltage do they find between them while current flows, and where is the resistance that the reservoirs see?

\section*{Two directions, two populations}

Let reservoirs 1 and 2 have electrochemical potentials $\mu_1>\mu_2$, with $\Delta\mu=\mu_1-\mu_2$. Electrons are treated as independent, and the mode is spin degenerate. A reflectionless contact lets every electron arriving from the wire enter the reservoir. Right movers therefore come from reservoir 1 and carry its distribution $f_1$, while left movers carry $f_2$. Without backscattering, neither population changes along the wire.

The wire is out of equilibrium, but in the same way at every position. Two identical weak probes exchange electrons with the same two populations, so they settle at the same potential. Their voltage difference vanishes although current flows. The reservoirs are different: inside each one, both directions of motion are filled to one common potential. The reservoir measurement thus includes two changes of population that the probes, both inside the wire, do not span.

\section*{The resistance between the reservoirs}

The algebra uses atomic units, $\hbar=e=m_e=1$. Here $I$ is the particle flow from 1 to 2, potentials are electron energies, and resistance is potential difference divided by $I$. With two spins, $dk/(2\pi)$ states per unit length and velocity $v=dE/dk$,
\begin{equation}
I=2\int_0^\infty\frac{dk}{2\pi}\,v\,(f_1-f_2)
=\frac1\pi\int_0^\infty dE\,(f_1-f_2).
\end{equation}
The velocity cancels the density of states. For small $\Delta\mu$, $f_1-f_2\simeq(-\partial f/\partial E)\Delta\mu$, and the integral equals $f(0)\Delta\mu$, where $E=0$ is the band bottom. In a degenerate wire $f(0)\simeq1$, so
\begin{equation}
R_2=\frac{\Delta\mu}{I}=\pi .
\end{equation}
The atomic unit of resistance is $\hbar/e^2$, which turns $\pi$ into $h/(2e^2)$. This resistance reflects the finite number of modes, not scattering.

\section*{What a weak probe reads}

An ideal voltage probe is a reservoir whose potential $\mu_P$ adjusts until its net current is zero. It still exchanges electrons with the wire. Let $T_{Pj}$ be the small transmission from reservoir $j$ into the probe. To leading order, probe-to-probe exchange can be dropped, since it needs two weak transfers. Flux conservation makes the total transmission out of the probe equal to that into it, so in linear response
\begin{equation}
T_{P1}(\mu_1-\mu_P)+T_{P2}(\mu_2-\mu_P)=0.
\end{equation}
With $\alpha=T_{P1}/(T_{P1}+T_{P2})$, the share of coupling to right movers,
\begin{equation}
\mu_P=\alpha\mu_1+(1-\alpha)\mu_2 .
\end{equation}
For probe $A$ nearer reservoir 1 and probe $B$ nearer reservoir 2,
\begin{equation}
R_4=\frac{\mu_A-\mu_B}{I}=\pi(\alpha_A-\alpha_B).
\label{eq:alpha}
\end{equation}
Weak coupling alone does not make this zero. The probes must have equal directional preference.

Time-reversal symmetry supplies that equality. The transfer rate from wire state $k$ into probe states $p$ is
\begin{equation}
W_k=2\pi\sum_p|\langle p|V|k\rangle|^2\delta(E_p-E_k).
\end{equation}
If the coupling $V$ and the probe are time-reversal symmetric, reversing both states only conjugates the matrix element. It maps $k$ to $-k$ and permutes the probe states at the same energy. After the sums over probe states and spin, $W_k=W_{-k}$. Right and left movers have equal speeds, hence $\alpha=1/2$ and
\begin{equation}
\mu_A=\mu_B=\frac{\mu_1+\mu_2}{2},\qquad R_4=0 .
\end{equation}
Reflectionlessness enters here: the waves sent in by the two reservoirs are $k$ and $-k$, which are time-reversed partners. Behind a scatterer they would not be.

A magnetic phase can remove the symmetry. Suppose a probe couples at two points a quarter wavelength apart, with weights $1$ and $i$. The amplitude into the probe uses the conjugate weights: it is $1+(-i)(i)=2$ for a right mover and $1+(-i)(-i)=0$ for a left mover. This probe reads $\mu_1$. If it is probe $A$ and probe $B$ is neutral, $R_4=\pi/2$, although the wire is still perfect; with the two exchanged, $R_4=-\pi/2$. Two such directional probes both read $\mu_1$ and again find zero.

\section*{Where the voltage drops and the heat appears}

For neutral weak probes,
\begin{equation}
\frac{\mu_1-\mu_P}{I}=\frac{\mu_P-\mu_2}{I}=\frac\pi2 .
\end{equation}
Half the resistance is assigned to each contact. No reflection is needed there. On entering the wire from reservoir 1, the probe potential falls because half the states it samples are now filled from reservoir 2.

The heat is released in the reservoirs. An electron reaching reservoir 2 at energy $E$ releases $E-\mu_2$ as it relaxes. An electron leaving reservoir 1 at $E$ is replaced at $\mu_1$, and $\mu_1-E$ is released as the vacancy is filled. Thus
\begin{align}
P_2&=\frac1\pi\int dE\,(E-\mu_2)(f_1-f_2),\\
P_1&=\frac1\pi\int dE\,(\mu_1-E)(f_1-f_2).
\end{align}
At equal temperatures, and with the band bottom far below, $f_1-f_2$ is even about $\bar\mu=(\mu_1+\mu_2)/2$. The mean energy of the transmitted electrons is then $\bar\mu$, so
\begin{equation}
P_1=P_2=\frac{I\Delta\mu}{2}=\frac{(\Delta\mu)^2}{2\pi}.
\end{equation}

\section*{What finite coupling changes}

A real probe absorbs electrons and re-emits them in both directions, which creates backscattering. Model a wide-band point probe by the absorptive potential $-i(\Gamma/2)\delta(x-x_P)$, which removes flux $\Gamma|\psi(x_P)|^2$. The outgoing Green function of the wire is $G_0=-(i/v)e^{ik|x-x'|}$. Its product with the probe strength is
\begin{equation}
\left(-\frac iv\right)\left(-\frac{i\Gamma}{2}\right)=-\beta,
\qquad \beta=\frac{\Gamma}{2v}.
\end{equation}
For one probe and a unit incident wave, $\psi_P=1-\beta\psi_P$, so $\psi_P=1/(1+\beta)$. Dividing the removed flux by the incident flux $v$ gives the absorption
\begin{equation}
\varepsilon=2\beta|\psi_P|^2=\frac{2\beta}{(1+\beta)^2}.
\end{equation}

Now place $A$ at $0$ and $B$ at $d$, with equal $\beta$, $\varphi=kd$ and $z=e^{i\varphi}$. A wave from reservoir 1 obeys
\begin{align}
(1+\beta)\psi_A+\beta z\psi_B&=1,\\
\beta z\psi_A+(1+\beta)\psi_B&=z.
\end{align}
The determinant is $D=(1+\beta)^2-\beta^2z^2$, and
\begin{equation}
\psi_A=\frac{1+\beta-\beta z^2}{D},\qquad \psi_B=\frac zD .
\end{equation}
Define $s=\sin^2\varphi$ and $q=4\beta(1+\beta)s$. Since $1-\cos2\varphi=2s$,
\begin{align}
|1+\beta-\beta z^2|^2&=1+2\beta(1+\beta)(1-\cos2\varphi)=1+q,\\
|D|^2&=[(1+\beta)^2-\beta^2]^2+4\beta^2(1+\beta)^2s\notag\\
&=(1+2\beta)^2+\beta(1+\beta)q .
\end{align}
The transmissions into the probes are therefore
\begin{equation}
b=T_{B1}=\frac{2\beta}{|D|^2},\qquad a=T_{A1}=(1+q)b .
\end{equation}
Mirror symmetry gives $T_{A2}=b$ and $T_{B2}=a$. The amplitude transmitted past both probes is
\begin{equation}
1-\beta\psi_A-\beta z^{-1}\psi_B
=\frac{D-\beta(1+\beta)+\beta^2z^2-\beta}{D}=\frac1D,
\end{equation}
so $T_{21}=1/|D|^2$.

For transmission between the probes, let $B$ act as a source of strength $S$. For a single probe, such a source sends flux $S^2/[v(1+\beta)^2]$ each way. Reciprocity requires this to equal $\varepsilon$, hence $S^2=2\beta v=\Gamma$. With both probes present, the equations for a unit source at $B$ have right-hand sides $-iz/v$ and $-i/v$. They give amplitude $-iz/(vD)$ at $A$, and
\begin{equation}
c=T_{AB}=\Gamma^2\frac{1}{v^2|D|^2}=\frac{4\beta^2}{|D|^2}=2\beta b .
\end{equation}
The zero-current conditions are
\begin{align}
(a+b+c)\mu_A&=a\mu_1+b\mu_2+c\mu_B,\\
(a+b+c)\mu_B&=b\mu_1+a\mu_2+c\mu_A .
\end{align}
Adding them gives $\mu_A+\mu_B=\mu_1+\mu_2$. Subtracting gives
\begin{equation}
\delta=\frac{\mu_A-\mu_B}{\Delta\mu}
=\frac{a-b}{a+b+2c}=\frac{q}{2+q+4\beta}.
\end{equation}
The current leaving reservoir 1 follows from $\mu_1-\mu_A=(1-\delta)\Delta\mu/2$ and $\mu_1-\mu_B=(1+\delta)\Delta\mu/2$:
\begin{align}
\frac{\pi I}{\Delta\mu}&=T_{21}+\frac{a(1-\delta)+b(1+\delta)}2
=\frac{1+2\beta+\beta q(1-\delta)}{|D|^2}\notag\\
&=\frac{(1+2\beta)^2(2+q)}{|D|^2(2+q+4\beta)},
\end{align}
where the last step uses $1-\delta=(2+4\beta)/(2+q+4\beta)$. Consequently
\begin{align}
\frac{R_4}{\pi}&=\frac{q|D|^2}{(1+2\beta)^2(2+q)},\\
\frac{R_2}{\pi}&=\frac{|D|^2(2+4\beta+q)}{(1+2\beta)^2(2+q)} .
\end{align}
For $\beta\ll1$, $\varepsilon\simeq2\beta$ and
\begin{equation}
R_4\simeq\pi\varepsilon\sin^2\varphi,\qquad R_2\simeq\pi(1+\varepsilon).
\end{equation}
As $\varepsilon\to0$, the first vanishes and the second tends to $\pi$.

Temperature averages the phase. Near the Fermi energy, $2\varphi$ changes by $2dx/v$ when the energy changes by $x$. Taking $f$ itself as integration variable, with $x=k_BT\ln[(1-f)/f]$ and $y=2dk_BT/v$,
\begin{equation}
\langle e^{2idx/v}\rangle=\int_0^1\left(\frac{1-f}{f}\right)^{iy}df
=\Gamma_{\rm E}(1+iy)\Gamma_{\rm E}(1-iy)=\frac{X}{\sinh X},
\end{equation}
where $\Gamma_{\rm E}$ is Euler's gamma function and $X=\pi y=2\pi k_BTd/v$. If the coupling varies little over $k_BT$,
\begin{equation}
R_4\simeq\frac{\pi\varepsilon}{2}\left[1-\frac{X}{\sinh X}\cos2\varphi_F\right],
\end{equation}
with $\varphi_F$ the phase at the Fermi energy.

\section*{A wire in which the probes do find resistance}

Put a scatterer of transmission $\mathcal T$ and reflection $\mathcal R=1-\mathcal T$ between weak probes. Let each probe couple through independent channels spread evenly over half a wavelength, so that it averages the intensity $|\psi|^2$. This removes the standing-wave term. A single channel coupled coherently over the same length adds amplitudes and keeps that term. At $A$, the mean intensities from reservoirs 1 and 2 are $1+\mathcal R$ and $\mathcal T$, whose sum is 2. At $B$ they are exchanged. Hence
\begin{equation}
\alpha_A-\alpha_B=\frac{1+\mathcal R}{2}-\frac{\mathcal T}{2}=\mathcal R .
\end{equation}
The current is $I=\mathcal T\Delta\mu/\pi$, so
\begin{equation}
R_4=\pi\frac{\mathcal R}{\mathcal T},\qquad
R_2=\frac\pi{\mathcal T},\qquad R_2-R_4=\pi .
\end{equation}
For $\mathcal T=0.70088$, the ratio $\mathcal R/\mathcal T$ is $0.4268$. The lattice calculation gives $R_4=5508$ ohm and $R_2=18415$ ohm. Their difference is the unchanged contact contribution, 12906 ohm.

\section*{Numbers for a quantum wire}

Take rough values for a clean GaAs wire: effective mass 0.067 electron masses, Fermi energy 0.008 eV, temperature 4 K, probe spacing 1000 nm and bias 0.0001 V. The ideal two-terminal resistance is $\pi$ atomic units, or 12906 ohm. The current and the heat in each reservoir are
\begin{equation}
I=\frac{0.0001\ \mathrm V}{12906\ \Omega}=7.748\ \mathrm{nA},\qquad
P_1=P_2=\frac{(0.0001\ \mathrm V)I}{2}=0.3874\ \mathrm{pW}.
\end{equation}
The reservoir potentials are 0.00805 and 0.00795 eV, and both ideal probes read 0.00800 eV. In a separate four-terminal lattice test with absorption $10^{-5}$ per probe and $\sin^2\varphi=0.057$, the resistance between the probes was 0.0073 ohm, and each contact took 6453 ohm. For this wire at 4 K, the phase-averaged value $\pi\varepsilon/2$ at the same absorption is about 0.065 ohm.

With absorption 0.01, a phase $\varphi=\pi/2$ gives $R_4=129.7$ ohm, close to the leading estimate $0.01\times12906=129.1$ ohm. At absorption 0.1 it is 1374 ohm, so such a probe is no longer noninvasive.

At 4 K the thermal energy is 0.000345 eV. The printed wave number, 0.11861 nm$^{-1}$, gives $\hbar v=2(0.008)/0.11861=0.135$ eV nm, so $X\simeq2\pi(0.000345)(1000)/0.135\simeq16$ and the oscillating term is negligible. The leading estimate is $0.005\times12906=64.5$ ohm; the full thermal calculation gives 65.4 ohm. Most of the difference is the next order in coupling. Phase averaging gives $\langle q\rangle=2\beta(1+\beta)$, hence $\delta\simeq\beta(1-2\beta)$, while the conductance is $(1-2\beta)/\pi$. Their quotient is $R_4\simeq\pi\beta$, or 65.2 ohm for $\beta=0.005051$.

\section*{How far a real wire departs from this}

Of the departures sized in this section, the largest is residual backscattering. For incoherent scatterers in series, summing repeated reflections gives $\mathcal T_{12}=\mathcal T_1\mathcal T_2/(1-\mathcal R_1\mathcal R_2)$. Substituting $\mathcal R_i=1-\mathcal T_i$ yields
\begin{equation}
\frac{1-\mathcal T_{12}}{\mathcal T_{12}}
=\frac{\mathcal T_1+\mathcal T_2-2\mathcal T_1\mathcal T_2}{\mathcal T_1\mathcal T_2}
=\frac{\mathcal R_1}{\mathcal T_1}+\frac{\mathcal R_2}{\mathcal T_2}.
\end{equation}
Many weak scatterers with backscattering length $\lambda$ therefore give $R_4=\pi d/\lambda$. A rough $\lambda=10000$ nm, appropriate to a very clean wire, makes this 1291 ohm, about twenty times the thermally averaged probe effect. Weaker probes would not remove it. This estimate leaves out interference. In a single phase-coherent wire at 4 K, standing waves from scatterers close to a point probe can shift $R_4$ by a comparable amount, and can even make it negative. As the temperature falls, more distant scatterers contribute and the shift can exceed the estimate, because the standing-wave term scales as $\sqrt{\mathcal R}$ rather than $\mathcal R$.

Thermal occupation matters far less. The missing occupation at the first band bottom is $8\times10^{-11}$, and with a rough subband spacing of 0.020 eV the occupation at the second is $8\times10^{-16}$. Finite bias is harmless if both probe couplings have the same energy dependence. If the coupling follows the density of states, proportional to $E^{-1/2}$, the degenerate wire gives $\sqrt{\mu_P}=(\sqrt{\mu_1}+\sqrt{\mu_2})/2$. Expansion yields $\mu_P-\bar\mu\simeq-(\Delta\mu)^2/(16\bar\mu)$. The thermal calculation gives $-7.9\times10^{-8}$ eV, the same for both probes, so it cancels from their difference. For a general smooth coupling $T_P(E)$, expanding the zero-current condition to second order gives $\mu_P-\bar\mu\simeq(\Delta\mu)^2T_P'/(8T_P)$, which cancels only between probes with equal $T_P'/T_P$. If one coupling carries an extra factor $e^{E/E_0}$ with $E_0=0.002$ eV, the probes differ by about $6\times10^{-7}$ eV at this bias, an apparent $R_4$ of about 80 ohm.

Electron interactions are not small. With a rough relative permittivity $\epsilon_r=13$, the Coulomb-to-kinetic ratio $1/(\epsilon_rv)$ is 0.82. The independent-electron model omits their effect on the probe readings, and its size is not determined here. Reflection at real contacts is also left out. It generally adds to $R_2$, although two equal contacts joined by a coherent wire can transmit perfectly at a resonance energy (thermal averaging washes this out for a 1000 nm wire at 4 K), and it can create standing waves at the probes. The remaining values are collected in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Two-terminal resistance, ideal: 12906.404 ohm
Same resistance: 3.141593 atomic units
Contact share, source to weak probe: 6453.3 ohm
Contact share, weak probe to drain: 6453.3 ohm
Weak-limit test absorption: 1.0e-05 (no unit)
Weak-limit test R4: 0.0073 ohm
Rough GaAs wire inputs:
Effective mass: 0.067 electron masses
Fermi energy above first subband: 0.008 eV
Subband spacing: 0.020 eV
Temperature: 4.0 K; thermal energy: 0.000345 eV
Probe spacing: 1000 nm; bias: 0.0001 V
Probe absorption: 0.010; beta: 0.005051 (no unit)
Fermi wave number: 0.11861 1/nm
Fermi velocity: 2.049e+05 m/s
Ideal current: 7.7481 nA
Source and drain potentials: 0.008050, 0.007950 eV
Ideal linear-response probe potential: 0.008000 eV
Heat in source: 0.38740 pW
Heat in drain: 0.38740 pW
Point probes at quarter-wave phase:
Absorption 0.100: R4 1374.01 ohm, R2 14352.54 ohm
Absorption 0.010: R4 129.73 ohm, R2 13036.78 ohm
Absorption 0.001: R4 12.91 ohm, R2 12919.32 ohm
Thermally averaged R4 at 4 K: 65.42 ohm
Thermally averaged R2 at 4 K: 13037.07 ohm
Right-mover-only probe and neutral probe: R4 6453.2 ohm
Two right-mover-only probes: |R4| 0.0000 ohm
Control scatterer transmission: 0.70088 (no unit)
Control scatterer R4: 5508.2 ohm
Control scatterer R2: 18414.6 ohm
Effects outside the ideal model:
Rough backscattering length: 10000 nm
Residual-backscattering R4: 1290.7 ohm
Missing occupation at first band bottom: 8.33e-11 (no unit)
Occupation at second band bottom: 7.60e-16 (no unit)
Finite-bias shift common to both probes: -7.89e-08 eV
Rough relative permittivity: 13.0 (no unit)
Coulomb-to-kinetic ratio: 0.821 (no unit)
\end{verbatim}
